# Energies and Shear Stability of Classical Two-Dimensional Wigner Lattices: verification in Python

```python
"""Classical 2D Wigner crystal: energy per electron and shear stability.

Result under test: with a uniform neutralizing background the energy is
  E = e^2 sqrt(n) [ sum_{s != 0} erfc(sqrt(pi) s)/s - 2 ],  s = R sqrt(n),
about -1.1061/r_s hartree (triangular) and -1.1002/r_s hartree (square).
Shearing the square lattice along its rows by gamma changes E by
  -8 e^2 sqrt(n) sum_{m,k>=1} K0(2 pi k m) sin^2(pi k m gamma) <= 0.
Symbols: n areal density, R lattice vector, K0 modified Bessel function,
r_s = 1/(a_B sqrt(pi n)).  Internally n = 1 and e^2 = 1, so energies are
in e^2 sqrt(n); division by sqrt(pi) converts them to hartree/r_s.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erfc, k0, struve, y0, zeta

ROOT_PI = np.sqrt(np.pi)


def lattice_points(cell, size=110):
    """All nonzero lattice vectors with indices up to size."""
    i, j = np.meshgrid(np.arange(-size, size + 1), np.arange(-size, size + 1))
    index = np.column_stack([i.ravel(), j.ravel()])
    index = index[np.any(index != 0, axis=1)]
    return index @ np.asarray(cell)


def rhombus(degrees):
    angle = np.radians(degrees)
    side = 1 / np.sqrt(np.sin(angle))
    return side * np.array([[1.0, 0.0], [np.cos(angle), np.sin(angle)]])


def extrapolate(values):
    """Limit of a power series in alpha sampled at alpha, alpha/2, alpha/4."""
    first = 2 * values[1] - values[0]
    second = 2 * values[2] - values[1]
    return (4 * second - first) / 3


ALPHAS = (0.02, 0.01, 0.005)


def energy_definition(points):
    """Half of (lattice sum - background integral), Gaussian cutoff removed."""
    r = np.hypot(points[:, 0], points[:, 1])
    values = [np.sum(np.exp(-a * r**2) / r) - np.pi**1.5 / np.sqrt(a)
              for a in ALPHAS]
    return 0.5 * extrapolate(values)


def energy_formula(cell):
    s = np.linalg.norm(lattice_points(cell, 9), axis=1)
    return np.sum(erfc(ROOT_PI * s) / s) - 2


def curvature(function, h):
    return (-function(2*h) + 16*function(h) - 30*function(0.0)
            + 16*function(-h) - function(-2*h)) / (12 * h**2)


square, triangle = np.eye(2), rhombus(60)
oblique = np.array([[1.1, 0.0], [0.4, 1 / 1.1]])

# Energies: definition against the rapidly converging sum
for cell in (square, triangle, oblique):
    assert abs(np.linalg.det(cell) - 1) < 1e-12
    assert abs(energy_definition(lattice_points(cell))
               - energy_formula(cell)) < 1e-7
e_sq, e_tri = energy_formula(square), energy_formula(triangle)
assert abs(e_sq / ROOT_PI + 1.1002) < 5e-5
assert abs(e_tri / ROOT_PI + 1.1061) < 5e-5

# Row sums in terms of Bessel functions
row, harm = np.meshgrid(np.arange(1, 9), np.arange(1, 9))
bessel = k0(2 * np.pi * row * harm)


def shear_change(gamma):
    return -8 * np.sum(bessel * np.sin(np.pi * row * harm * gamma)**2)


def row_mode(q):
    """m omega^2: displacement along rows, wavevector q across rows."""
    return -32 * np.pi**2 * np.sum((1 - np.cos(q * row)) * harm**2 * bessel)


def sheared(cell, gamma):
    return cell @ np.array([[1.0, 0.0], [gamma, 1.0]])


def stretched(cell, eps):
    return cell @ np.diag([np.exp(eps / 2), np.exp(-eps / 2)])


for gamma in (0.1, 0.3, 0.5):
    direct = energy_definition(lattice_points(sheared(square, gamma)))
    direct -= energy_definition(lattice_points(square))
    assert abs(direct - shear_change(gamma)) < 1e-7

# Stiffness: finite differences of the defining sum
c_shear = -16 * np.pi**2 * np.sum(row**2 * harm**2 * bessel)


def stiffness(cell, deform):
    return curvature(
        lambda x: energy_definition(lattice_points(deform(cell, x))), 0.04)


fd_shear = stiffness(square, sheared)
fd_stretch = stiffness(square, stretched)
assert abs(fd_shear - c_shear) < 1e-4 and fd_shear < 0 < fd_stretch
assert abs(fd_shear + fd_stretch + e_sq / 4) < 2e-4
tri_shear = stiffness(triangle, sheared)
tri_stretch = stiffness(triangle, stretched)
assert abs(tri_shear + e_tri / 8) < 1e-4
assert abs(tri_stretch + e_tri / 8) < 1e-4
# Poisson identity behind the stiffness sum rule; the origin gives -1/2
q2 = np.sum(lattice_points(oblique, 9)**2, axis=1)
assert abs(np.sum(np.exp(-np.pi*q2) * (np.pi*q2 - 0.5)) - 0.5) < 1e-12

# Frozen zone-edge mode: alternate rows displaced by +u and -u
base = lattice_points(square)
odd_row = np.abs(np.rint(base[:, 1])) % 2


def frozen_energy(u):
    moved = base.copy()
    moved[:, 0] += 2 * u * odd_row
    return energy_definition(moved)


edge = row_mode(np.pi)
assert abs(curvature(frozen_energy, 0.02) - edge) < 1e-3


# Dynamical matrix from direct sums of second derivatives of 1/R
def force_data(cell, radius=100.0):
    pts = lattice_points(cell)
    r = np.linalg.norm(pts, axis=1)
    pts, r = pts[r < radius], r[r < radius]
    x, y = pts.T
    second = np.array([3*x*x/r**5 - 1/r**3, 3*x*y/r**5,
                       3*y*y/r**5 - 1/r**3])
    constant = second.sum(axis=1) + np.array([1, 0, 1]) * np.pi / radius
    # two Gaussian cutoffs combined to cancel the first-order cutoff error
    weight = 2 * np.exp(-0.002 * r**2) - np.exp(-0.004 * r**2)
    inverse_cube = np.sum(1 / r**3) + 2 * np.pi / radius
    return pts, second * weight, constant, inverse_cube


def dynamical(data, q):
    pts, second, constant, _ = data
    xx, xy, yy = constant - second @ np.cos(pts @ q)
    return np.array([[xx, xy], [xy, yy]])


data_sq, data_tri = force_data(square), force_data(triangle)
for q in (1.0, 2.0, np.pi):
    matrix = dynamical(data_sq, np.array([0.0, q]))
    assert abs(matrix[0, 0] - row_mode(q)) < 2e-3 and matrix[0, 0] < 0

reciprocal = 2 * np.pi * np.linalg.inv(triangle).T
mesh = 12
eigenvalues = np.array([
    np.linalg.eigvalsh(dynamical(
        data_tri, np.array([i + 0.5, j + 0.5]) / mesh @ reciprocal))
    for i in range(mesh) for j in range(mesh)])
assert eigenvalues.min() > 0
zero_point = np.mean(np.sum(np.sqrt(eigenvalues), axis=1)) / 2 / np.pi**0.75
cube_sq, cube_tri = data_sq[3], data_tri[3]
einstein = np.sqrt(cube_tri / 2) / np.pi**0.75
assert 0.6 * einstein < zero_point < einstein
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
assert abs(cube_sq - 4 * zeta(1.5, 1) * beta) < 1e-3

# Path from square to triangular lattice at fixed area
angles = np.arange(90, 59, -5)
path = np.array([energy_formula(rhombus(t)) for t in angles])
assert np.all(np.diff(path) < 0)


# Gate: lattice-dependent part of the image interaction
def image_sum(cell, height):
    g = np.linalg.norm(
        lattice_points(2 * np.pi * np.linalg.inv(cell).T, 9), axis=1)
    return np.sum(2 * np.pi / g * np.exp(-g * height))


r_all = np.linalg.norm(base, axis=1)
image_values = [1 + np.sum(np.exp(-a*r_all**2) / np.sqrt(r_all**2 + 1))
                - np.pi * np.exp(a) * np.sqrt(np.pi/a) * erfc(np.sqrt(a))
                for a in ALPHAS]
assert abs(extrapolate(image_values) - image_sum(square, 1.0)) < 1e-6

# Example: rough regime of electrons in monolayer MoSe2 within hBN
density_cm2, mass_ratio, kappa = 1e11, 0.7, 4.5
gate_nm, layer_nm, temperature = 30.0, 1.0, 1.0
n = density_cm2 * 1e4
mass = mass_ratio * const.m_e
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa)
bohr = const.hbar**2 / (mass * coulomb)
r_s = 1 / (bohr * np.sqrt(np.pi * n))
mev = const.e * 1e-3
scale = coulomb * np.sqrt(n) / mev
hartree = coulomb / bohr / mev
gap = e_sq - e_tri
rate = np.sqrt(-edge * coulomb * n**1.5 / mass)
thermal = const.k * temperature / mev
spacing_tri = np.linalg.norm(triangle[0]) / np.sqrt(n)
width2 = const.hbar**2 / (mass * einstein * hartree * mev / r_s**1.5)
overlap = np.exp(-spacing_tri**2 / (4 * width2))
# Thin-layer polarizability: 1/r becomes 1/r - r0^2/r^3 at long distance
x = 1e9 / np.sqrt(n) / layer_nm
layer_potential = np.pi / 2 * (struve(0, x) - y0(x))
assert abs((layer_potential - 1/x) * x**3 + 1) < 0.03
layer_shift = -0.5 * (layer_nm * 1e-9)**2 * n * (cube_sq - cube_tri)
height = 2 * gate_nm * 1e-9 * np.sqrt(n)
gate_shift = -0.5 * (image_sum(square, height) - image_sum(triangle, height))
assert abs(layer_shift) < 0.1 * gap and abs(gate_shift) < 0.1 * gap

print("ENERGIES AND STIFFNESSES (unit: hartree/r_s per electron)")
print(f"triangular energy                 {e_tri/ROOT_PI:.6f}")
print(f"square energy                     {e_sq/ROOT_PI:.6f}")
print(f"square minus triangular           {gap/ROOT_PI:.6f}")
print(f"constant term -2/sqrt(pi)         {-2/ROOT_PI:.6f}")
for name, cell in (("square", square), ("triangular", triangle)):
    s = np.linalg.norm(lattice_points(cell, 9), axis=1)
    shells, counts = np.unique(np.round(s, 9), return_counts=True)
    for shell, count in zip(shells[:3], counts[:3]):
        term = count * erfc(ROOT_PI * shell) / shell / ROOT_PI
        print(f"{name} shell s={shell:.5f} N={count}: {term:.3e}")
print(f"square by cutoff definition       "
      f"{energy_definition(base)/ROOT_PI:.6f}")
print(f"triangular by cutoff definition   "
      f"{energy_definition(lattice_points(triangle))/ROOT_PI:.6f}")
print(f"K0(2 pi), K0(4 pi) (no unit)      {k0(2*np.pi):.4e} {k0(4*np.pi):.4e}")
print(f"energy change at shear 0.1        {shear_change(0.1)/ROOT_PI:.6f}")
print(f"energy change at shear 0.5        {shear_change(0.5)/ROOT_PI:.6f}")
print(f"square shear stiffness, formula   {c_shear/ROOT_PI:.5f}")
print(f"square shear stiffness, numeric   {fd_shear/ROOT_PI:.5f}")
print(f"square stretch stiffness, numeric {fd_stretch/ROOT_PI:.5f}")
print(f"square -E/4                       {-e_sq/4/ROOT_PI:.5f}")
print(f"triangular shear, numeric         {tri_shear/ROOT_PI:.5f}")
print(f"triangular stretch, numeric       {tri_stretch/ROOT_PI:.5f}")
print(f"triangular -E/8                   {-e_tri/8/ROOT_PI:.5f}")
for angle, value in zip(angles[::2], path[::2]):
    print(f"rhombus angle {angle} deg: energy    {value/ROOT_PI:.6f}")
print(f"zone-edge m omega^2 (e^2/a^3)     {edge:.4f}")
print(f"lowest triangular m omega^2 on mesh (e^2 n^1.5) "
      f"{eigenvalues.min():.4f}")
print(f"zero-point energy (hartree/r_s^1.5) {zero_point:.2f}")
print("EXAMPLE: rough MoSe2 regime")
print(f"density {density_cm2:.1e} cm^-2, mass {mass_ratio} m_e, "
      f"kappa {kappa}")
print(f"gate distance {gate_nm:.0f} nm, layer length {layer_nm:.1f} nm, "
      f"T {temperature:.1f} K")
print(f"effective Bohr radius             {bohr*1e9:.4f} nm")
print(f"r_s (no unit)                     {r_s:.1f}")
print(f"effective hartree                 {hartree:.1f} meV")
print(f"square, triangular spacing        {1e9/np.sqrt(n):.2f} "
      f"{spacing_tri*1e9:.2f} nm")
print(f"triangular energy                 {e_tri*scale:.3f} meV")
print(f"square energy                     {e_sq*scale:.3f} meV")
print(f"square minus triangular           {gap*scale:.4f} meV")
print(f"zone-edge growth time 1/rate      {1e12/rate:.3f} ps")
print(f"zero-point energy, triangular     "
      f"{zero_point*hartree/r_s**1.5:.2f} meV")
print(f"thermal energy kT                 {thermal:.4f} meV")
print(f"coupling e^2/(kappa r_s a_B kT)   {scale*ROOT_PI/thermal:.0f}")
print(f"neighbour orbital overlap (rough) {overlap:.1e}")
print(f"layer shift / lattice difference  {100*layer_shift/gap:.2f} %")
print(f"gate shift / lattice difference   {100*gate_shift/gap:.3f} %")
print("PASS")
```

Output:

```
ENERGIES AND STIFFNESSES (unit: hartree/r_s per electron)
triangular energy                 -1.106103
square energy                     -1.100244
square minus triangular           0.005858
constant term -2/sqrt(pi)         -1.128379
square shell s=1.00000 N=4: 2.751e-02
square shell s=1.41421 N=4: 6.267e-04
square shell s=2.00000 N=4: 6.039e-07
triangular shell s=1.07457 N=6: 2.227e-02
triangular shell s=1.86121 N=6: 5.603e-06
triangular shell s=2.14914 N=6: 1.128e-07
square by cutoff definition       -1.100244
triangular by cutoff definition   -1.106103
K0(2 pi), K0(4 pi) (no unit)      9.1658e-04 1.2212e-06
energy change at shear 0.1        -0.000399
energy change at shear 0.5        -0.004137
square shear stiffness, formula   -0.08253
square shear stiffness, numeric   -0.08253
square stretch stiffness, numeric 0.35760
square -E/4                       0.27506
triangular shear, numeric         0.13826
triangular stretch, numeric       0.13826
triangular -E/8                   0.13826
rhombus angle 90 deg: energy    -1.100244
rhombus angle 80 deg: energy    -1.101438
rhombus angle 70 deg: energy    -1.104236
rhombus angle 60 deg: energy    -1.106103
zone-edge m omega^2 (e^2/a^3)     -0.5821
lowest triangular m omega^2 on mesh (e^2 n^1.5) 0.0246
zero-point energy (hartree/r_s^1.5) 0.81
EXAMPLE: rough MoSe2 regime
density 1.0e+11 cm^-2, mass 0.7 m_e, kappa 4.5
gate distance 30 nm, layer length 1.0 nm, T 1.0 K
effective Bohr radius             0.3402 nm
r_s (no unit)                     52.4
effective hartree                 940.6 meV
square, triangular spacing        31.62 33.98 nm
triangular energy                 -19.839 meV
square energy                     -19.733 meV
square minus triangular           0.1051 meV
zone-edge growth time 1/rate      0.822 ps
zero-point energy, triangular     2.02 meV
thermal energy kT                 0.0862 meV
coupling e^2/(kappa r_s a_B kT)   208
neighbour orbital overlap (rough) 2.8e-03
layer shift / lattice difference  -0.68 %
gate shift / lattice difference   -0.055 %
PASS
```
